# Mean Normal Field in an Inversion Layer: Depletion Plus Half Inversion Charge: a numerical check

```python
# Result under test: in a planar inversion layer the density-weighted field is
#   <F> = (4 pi/kappa) (N_dep + N_inv/2 - <D>)   in atomic units,
# for any electron profile n(z). N_inv, N_dep: electrons and net depletion
# charges per area; D(z): depletion charge per area between surface and z;
# kappa: relative permittivity; F = dU/dz, U: electron electrostatic energy.
# If <D> is negligible, only N_dep + N_inv/2 remains.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq

BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
BOHR_CM = BOHR_NM * 1e-7
FIELD_MVCM = HARTREE_EV / BOHR_CM / 1e6      # atomic unit of field in MV/cm
CHARGE_UC = sc.e * 1e6 / BOHR_CM**2          # atomic areal charge in uC/cm2
KB_EV = sc.k / sc.e

# Rough typical parameters of a silicon (100) n-channel transistor
KAPPA, KAPPA_OX = 11.7, 3.9
ACCEPTORS_CM3, Q_INV_UC, BENDING_EV = 3e17, 0.80, 1.0
TEMPERATURE, HOT = 300.0, 400.0
OXIDE_NM, BARRIER_EV, OXIDE_MASS = 2.0, 3.1, 0.5
GAP_EV, VALENCE_DOS_CM3, BREAKDOWN_MVCM, GATE_NM = 1.12, 3e19, 10.0, 50.0
M_LONG, M_TRANS = 0.916, 0.19
# valley count, mass normal to the surface, in-plane density-of-states mass
LADDERS = [(2, M_LONG, M_TRANS), (4, M_TRANS, np.sqrt(M_LONG * M_TRANS))]

coulomb = 4 * np.pi / KAPPA
acceptors = ACCEPTORS_CM3 * BOHR_CM**3
n_inv = Q_INV_UC / CHARGE_UC
width = np.sqrt(2 * BENDING_EV / HARTREE_EV / (coulomb * acceptors))
cells = 1600
z = np.linspace(0, width, cells + 1)
step = z[1]
weight = np.full(cells + 1, step)
weight[[0, -1]] = step / 2
z_nm = z * BOHR_NM
uniform = np.full(cells + 1, acceptors)
n_dep = weight @ uniform


def poisson(density, doping):
    """Electron energy with U=0 at the surface and U'=0 at the depletion edge."""
    band = np.ones((3, cells))
    band[1] = -2
    band[2, -2] = 2
    return np.r_[0, solve_banded((1, 1), band,
                 -coulomb * step**2 * (density + doping)[1:])]


def field_statistics(density, doping):
    """Density-weighted mean and standard deviation of the Poisson field."""
    field = np.gradient(poisson(density, doping), step, edge_order=2)
    share = weight * density / (weight @ density)
    mean = share @ field
    return mean, np.sqrt(share @ (field - mean)**2)


def full_law(density, doping):
    inside = cumulative_trapezoid(doping, dx=step, initial=0)
    total = weight @ density
    return coulomb * (weight @ doping + total / 2
                      - (weight * density) @ inside / total)


def fill_subbands(potential, thermal, oxide_links=0):
    """Subbands between hard walls, filled with n_inv by Fermi statistics."""
    levels, waves, states, masses = [], [], [], []
    for valleys, m_normal, m_plane in LADDERS:
        link_mass = np.full(len(potential) + 1, m_normal)
        link_mass[:oxide_links] = OXIDE_MASS
        hop = 1 / (2 * link_mass * step**2)
        energy, vector = eigh_tridiagonal(
            hop[:-1] + hop[1:] + potential, -hop[1:-1],
            select="i", select_range=(0, 24))
        levels.append(energy)
        waves.append(vector / np.sqrt(step))
        states.append(np.full(25, valleys * m_plane * thermal / np.pi))
        masses.append(np.full(25, m_normal))
    levels, states = np.concatenate(levels), np.concatenate(states)
    waves, masses = np.hstack(waves), np.concatenate(masses)

    def population(fermi):
        return states * np.logaddexp(0, (fermi - levels) / thermal)
    fermi = brentq(lambda x: population(x).sum() / n_inv - 1,
                   levels.min() - 1, levels.min() + 1, xtol=1e-14)
    filling = population(fermi)
    return levels, waves, masses, filling, fermi, waves**2 @ filling


def solve_layer(temperature):
    """Self-consistent Hartree inversion layer."""
    thermal = KB_EV * temperature / HARTREE_EV
    density = z_nm**2 * np.exp(-z_nm / 0.7)
    density *= n_inv / (weight @ density)
    for _ in range(150):
        potential = poisson(density, uniform)
        result = fill_subbands(potential[1:-1], thermal)
        change = np.r_[0, result[-1], 0] - density
        if np.abs(change).max() < 1e-7 * density.max():
            return density, potential, result
        density = density + 0.4 * change
    raise AssertionError("self-consistency not reached")


density, potential, bands = solve_layer(TEMPERATURE)
levels, waves, masses, filling, fermi, _ = bands
mean, spread = field_statistics(density, uniform)
simple = coulomb * (n_dep + n_inv / 2)
depth = weight @ (density * z) / n_inv
field = np.gradient(potential, step, edge_order=2)
assert abs(mean / full_law(density, uniform) - 1) < 1e-4
assert abs(mean / simple - 1) < 0.03

# Force on the hard wall, read from the wavefunctions alone.
# Tolerance: finite-difference error (k*step)^2/12 is about 1e-3.
slope = (8 * waves[0] - waves[1]) / (6 * step)
wall = filling @ (slope**2 / (2 * masses)) / n_inv
assert abs(wall / mean - 1) < 4e-3

# Sum of charged sheets against the Poisson field, point by point
side = np.sign(z[None, :] - z[:, None])
from_surface = coulomb / 2 * (n_inv + n_dep)
from_electrons = coulomb / 2 * side @ (weight * density)
from_depletion = coulomb / 2 * side @ (weight * uniform)
sheet_sum = from_surface + from_electrons + from_depletion
assert np.abs(sheet_sum - field).max() < 2e-3 * mean
electron_share = weight * density / n_inv
mutual = electron_share @ from_electrons
depletion_part = electron_share @ from_depletion

# Very different shapes in an undoped surface region, same total charges
cap = 12.0
capped = np.where(z_nm > cap, 1.0, 0.0)
capped *= n_dep / (weight @ capped)
shapes = {
    "box": np.where(z_nm < 6, 1.0, 0.0),
    "exponential": np.where(z_nm < cap, np.exp(-z_nm / 1.5), 0),
    "two lumps": np.where(z_nm < cap, np.exp(-((z_nm - 2) / 0.5)**2)
                          + 0.4 * np.exp(-((z_nm - 8) / 0.8)**2), 0)}
graded = acceptors * (1 + 3 * np.exp(-z_nm / 5))
shape_rows = []
for name, shape in shapes.items():
    trial = shape * n_inv / (weight @ shape)
    trial_mean, trial_spread = field_statistics(trial, capped)
    assert abs(trial_mean / simple - 1) < 1e-3
    assert abs(trial_spread / (coulomb * n_inv / np.sqrt(12)) - 1) < 3e-3
    graded_mean = field_statistics(trial, graded)[0]
    assert abs(graded_mean / full_law(trial, graded) - 1) < 1e-3
    shape_rows.append((name, weight @ (trial * z_nm) / n_inv, trial_mean))

# A deep, weak layer, where depletion charge inside the layer matters
deep = np.where((z_nm > 10) & (z_nm < 20), 1.0, 0.0)
weak_charge = 0.02 / CHARGE_UC
deep *= weak_charge / (weight @ deep)
deep_mean = field_statistics(deep, uniform)[0]
deep_simple = coulomb * (n_dep + weak_charge / 2)
assert abs(deep_mean / full_law(deep, uniform) - 1) < 1e-3
assert deep_simple / deep_mean > 1.1

# Same transistor when hot: the profile changes, the law must still hold
hot_density, _, _ = solve_layer(HOT)
hot_mean = field_statistics(hot_density, uniform)[0]
hot_depth = weight @ (hot_density * z_nm) / n_inv
assert abs(hot_mean / full_law(hot_density, uniform) - 1) < 1e-4

# Leakage into the oxide, in the frozen self-consistent potential
thermal = KB_EV * TEMPERATURE / HARTREE_EV
surface_field = field[0]
oxide_field = surface_field * KAPPA / KAPPA_OX
barrier = BARRIER_EV / HARTREE_EV
links = int(round(OXIDE_NM / BOHR_NM / step))
z_oxide = step * np.arange(-links + 1, 0)
leaky_potential = np.r_[barrier + oxide_field * z_oxide, barrier / 2,
                        potential[1:-1]]
leaky = fill_subbands(leaky_potential, thermal, links)[-1]
z_all = np.r_[z_oxide, 0, z[1:-1]]
beyond = n_inv - cumulative_trapezoid(leaky, dx=step, initial=0)
fixed = n_dep - acceptors * np.maximum(z_all, 0)
inverse_kappa = np.where(z_all < 0, 1 / KAPPA_OX, 1 / KAPPA)
inverse_kappa[links - 1] = (1 / KAPPA_OX + 1 / KAPPA) / 2
leaky_mean = (leaky * 4 * np.pi * inverse_kappa) @ (beyond + fixed) * step / n_inv
leaked = (leaky[:links - 1].sum() + leaky[links - 1] / 2) * step / n_inv
assert 0 < leaked < 0.02

# Hole tail: first integral of Poisson's equation with Boltzmann holes
kt_ev = KB_EV * TEMPERATURE
bent = quad(lambda u: 1 - np.exp(-u / kt_ev), 0, BENDING_EV,
            points=[5 * kt_ev])[0]
hole_loss = 1 - np.sqrt(bent / BENDING_EV)

# Bare self-image force, checked against the charge induced at the interface
contrast = (KAPPA - KAPPA_OX) / (KAPPA + KAPPA_OX)
height = 2.0


def ring_force(r):
    distance = np.hypot(r, height)
    induced = contrast * height / (2 * np.pi * KAPPA * distance**3)
    return 2 * np.pi * r * induced * height / distance**3


image_direct = quad(ring_force, 0, np.inf)[0]
assert abs(image_direct * 4 * KAPPA * height**2 / contrast - 1) < 1e-6
ratio = density[1:] / z[1:]**2
image = contrast / (4 * KAPPA) * (weight @ np.r_[ratio[0], ratio]) / n_inv

# Tunnelling, random acceptor number, and band alignment
lowest = levels.min()
exponent = 2 * quad(lambda x: np.sqrt(2 * OXIDE_MASS * max(
    barrier - oxide_field * x - lowest, 0)), 0, OXIDE_NM / BOHR_NM)[0]
gate_area = (GATE_NM / BOHR_NM)**2
count = n_dep * gate_area
scatter = np.sqrt(count) / (count + n_inv * gate_area / 2)
total_bending = potential[-1] * HARTREE_EV
margin = lowest * HARTREE_EV - (total_bending - GAP_EV)
body_bias = (total_bending - GAP_EV - fermi * HARTREE_EV
             + kt_ev * np.log(VALENCE_DOS_CM3 / ACCEPTORS_CM3))
lower_ladder = filling[:25].sum() / n_inv


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print(f"acceptor density (input): {ACCEPTORS_CM3:.1e} cm^-3")
show("inversion charge (input)", Q_INV_UC, "uC/cm2", 2)
show("depletion bending (input)", BENDING_EV, "eV", 2)
print(f"temperature (input): {TEMPERATURE:.0f} K")
print(f"permittivities Si, oxide (input): {KAPPA}, {KAPPA_OX}")
print(f"masses long., trans., oxide (input): {M_LONG}, {M_TRANS}, {OXIDE_MASS}")
print(f"oxide thickness, barrier (input): {OXIDE_NM} nm, {BARRIER_EV} eV")
print(f"gap (input): {GAP_EV} eV; valence DOS: {VALENCE_DOS_CM3:.0e} cm^-3")
show("depletion width", width * BOHR_NM, "nm", 1)
show("depletion charge", n_dep * CHARGE_UC, "uC/cm2", 4)
show("mean electron depth", depth * BOHR_NM, "nm")
show("lowest subband above surface band edge", lowest * HARTREE_EV, "eV")
show("share of electrons in twofold valleys", lower_ladder)
show("surface field", surface_field * FIELD_MVCM, "MV/cm", 4)
show("field of depletion charge alone", coulomb * n_dep * FIELD_MVCM, "MV/cm", 4)
show("mean field, quadrature", mean * FIELD_MVCM, "MV/cm", 4)
show("mean field, full law", full_law(density, uniform) * FIELD_MVCM, "MV/cm", 4)
show("mean field, simple law", simple * FIELD_MVCM, "MV/cm", 4)
show("mean field, wall force", wall * FIELD_MVCM, "MV/cm", 4)
show("mean field, quadrature, converted", mean * FIELD_MVCM / 100, "V/angstrom "
     "(force in eV/angstrom)", 6)
show("excess of simple law", 100 * (simple / mean - 1), "%", 2)
show("depletion charge inside, mean", acceptors * depth * CHARGE_UC, "uC/cm2", 4)
show("standard deviation of field", spread * FIELD_MVCM, "MV/cm", 4)
show("uniform-distribution value", coulomb * n_inv / np.sqrt(12) * FIELD_MVCM,
     "MV/cm", 4)
show("part from surface-side charge", from_surface * FIELD_MVCM, "MV/cm", 4)
show("part from depletion charge", depletion_part * FIELD_MVCM, "MV/cm", 4)
print(f"part from other electrons, size: {abs(mutual) * FIELD_MVCM:.0e} MV/cm")
for name, shape_depth, shape_mean in shape_rows:
    print(f"undoped surface, {name}: depth {shape_depth:.2f} nm, "
          f"mean field {shape_mean * FIELD_MVCM:.4f} MV/cm")
show("deep weak layer: charge", weak_charge * CHARGE_UC, "uC/cm2", 2)
show("deep weak layer: depth", weight @ (deep * z_nm) / weak_charge, "nm", 1)
show("deep weak layer: true mean field", deep_mean * FIELD_MVCM, "MV/cm", 4)
show("deep weak layer: simple law", deep_simple * FIELD_MVCM, "MV/cm", 4)
show(f"at {HOT:.0f} K: mean depth", hot_depth, "nm")
show(f"at {HOT:.0f} K: mean field", hot_mean * FIELD_MVCM, "MV/cm", 4)
show("electrons leaked into oxide", 100 * leaked, "%", 2)
show("mean field change by leakage", 100 * (leaky_mean / mean - 1), "%", 2)
show("depletion charge lost to hole tail", 100 * hole_loss, "%", 2)
show("bare self-image force away from oxide, profile solved without it", image * FIELD_MVCM, "MV/cm", 4)
show(f"acceptors under {GATE_NM:.0f} nm square gate", count, "", 0)
show("field scatter from their number at fixed depletion depth", 100 * scatter, "%", 1)
show("oxide field", oxide_field * FIELD_MVCM, "MV/cm", 2)
show("oxide field / rough breakdown field",
     oxide_field * FIELD_MVCM / BREAKDOWN_MVCM, "", 2)
print(f"WKB transmission of oxide: {np.exp(-exponent):.0e}")
show("Fermi level minus lowest subband", (fermi - lowest) / thermal, "kT", 2)
show("total band bending", total_bending, "eV")
show("band-to-band margin (positive: closed)", margin, "eV")
show("rough implied body bias (reverse positive)", body_bias, "V")
print("all good")
```

Output:

```
acceptor density (input): 3.0e+17 cm^-3
inversion charge (input): 0.80 uC/cm2
depletion bending (input): 1.00 eV
temperature (input): 300 K
permittivities Si, oxide (input): 11.7, 3.9
masses long., trans., oxide (input): 0.916, 0.19, 0.5
oxide thickness, barrier (input): 2.0 nm, 3.1 eV
gap (input): 1.12 eV; valence DOS: 3e+19 cm^-3
depletion width: 65.7 nm
depletion charge: 0.3156 uC/cm2
mean electron depth: 1.733 nm
lowest subband above surface band edge: 0.166 eV
share of electrons in twofold valleys: 0.765
surface field: 1.0769 MV/cm
field of depletion charge alone: 0.3046 MV/cm
mean field, quadrature: 0.6827 MV/cm
mean field, full law: 0.6827 MV/cm
mean field, simple law: 0.6907 MV/cm
mean field, wall force: 0.6834 MV/cm
mean field, quadrature, converted: 0.006827 V/angstrom (force in eV/angstrom)
excess of simple law: 1.18 %
depletion charge inside, mean: 0.0083 uC/cm2
standard deviation of field: 0.2275 MV/cm
uniform-distribution value: 0.2229 MV/cm
part from surface-side charge: 0.5384 MV/cm
part from depletion charge: 0.1443 MV/cm
part from other electrons, size: 3e-16 MV/cm
undoped surface, box: depth 3.01 nm, mean field 0.6908 MV/cm
undoped surface, exponential: depth 1.50 nm, mean field 0.6908 MV/cm
undoped surface, two lumps: depth 4.34 nm, mean field 0.6907 MV/cm
deep weak layer: charge: 0.02 uC/cm2
deep weak layer: depth: 15.0 nm
deep weak layer: true mean field: 0.2447 MV/cm
deep weak layer: simple law: 0.3143 MV/cm
at 400 K: mean depth: 1.895 nm
at 400 K: mean field: 0.6820 MV/cm
electrons leaked into oxide: 0.20 %
mean field change by leakage: 0.74 %
depletion charge lost to hole tail: 1.30 %
bare self-image force away from oxide, profile solved without it: 0.2017 MV/cm
acceptors under 50 nm square gate: 49
field scatter from their number at fixed depletion depth: 6.3 %
oxide field: 3.23 MV/cm
oxide field / rough breakdown field: 0.32
WKB transmission of oxide: 7e-11
Fermi level minus lowest subband: 0.32 kT
total band bending: 1.134 eV
band-to-band margin (positive: closed): 0.152 eV
rough implied body bias (reverse positive): -0.042 V
all good
```
